# Buried generation profile from reverse leakage versus depletion width: a numerical check

```python
"""
Result under test: for a buried band of midgap generation centres in a p+n diode,
with equal electron and hole lifetimes, field-independent emission and negligible
hole density in the band,
(1/q) dJ/dW is the full generation profile G0(x) convolved with a kernel K(W-x).
K is centred near lam = L*sqrt(2*(ln(N/(2 ni))-1)) and has standard deviation
near (pi/sqrt(3))*L**2/lam. Thus the derivative reads the depth W-lam, not W.
J: reverse current density; W: edge where the extrapolated depletion field is zero;
N: donor density; ni: intrinsic density; L: Debye length; C: capacitance per area.
The synthetic data use numerical Poisson potentials and the full SRH rate.
Internal lengths are in cm, potentials in V, densities in cm^-3.
Material and device parameters are round, rough values in the silicon regime.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.interpolate import CubicSpline

q = const.e
temperature = 300.0
vt = const.k * temperature / q
eps = 11.7 * const.epsilon_0 / 100.0
ni, donors, acceptors = 1e10, 1e16, 1e19
gap = 1.12
nm = 1e-7
centre, spread, tau_min = 250 * nm, 20 * nm, 1e-7

step = 0.5 * nm
x = np.arange(-40, 1801) * step
doping = np.where(x < 0, -acceptors, donors)
doping[40] = 0.5 * (donors - acceptors)
poisson_scale = step**2 * q / eps
left_potential = -vt * np.log(acceptors / ni)
built_in = vt * np.log(acceptors * donors / ni**2)


def tridiagonal(diagonal, rhs):
    bands = np.ones((3, len(diagonal)))
    bands[1] = diagonal
    return solve_banded((1, 1), bands, rhs)


def solve_junction(bias, traps):
    """Return electrons, holes, field magnitude and capacitance."""
    right = bias + vt * np.log(donors / ni)
    edge = np.sqrt(2 * eps * (bias + built_in) / (q * donors))
    psi = right - q * donors / (2 * eps) * np.maximum(edge - x, 0)**2
    psi = np.where(x < 0, left_potential, np.maximum(psi, left_potential))
    psi[0], psi[-1] = left_potential, right
    for _ in range(300):
        n = ni * np.exp((psi - bias) / vt)
        p = ni * np.exp(-psi / vt)
        total = n + p + 2 * ni
        charge = p - n + doping + traps * (p + ni) / total
        trap_slope = traps * (-p * total - (p + ni) * (n - p)) / total**2
        residual = psi[2:] - 2 * psi[1:-1] + psi[:-2]
        residual = residual + poisson_scale * charge[1:-1]
        diagonal = -2 + poisson_scale * (trap_slope - n - p)[1:-1] / vt
        change = tridiagonal(diagonal, -residual)
        psi[1:-1] += np.clip(change, -0.1, 0.1)
        if np.max(np.abs(change)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n = ni * np.exp((psi - bias) / vt)
    p = ni * np.exp(-psi / vt)
    # Small-signal response with trap occupancy frozen.
    diagonal = -2 - poisson_scale * (n + p)[1:-1] / vt
    rhs = -poisson_scale * n[1:-1] / vt
    rhs[-1] -= 1.0
    response = tridiagonal(diagonal, rhs)
    capacitance = q * step * np.sum(n[1:-1] * (1 - response)) / vt
    return n, p, np.abs(np.gradient(psi, step)), capacitance


biases = np.linspace(np.sqrt(0.2), np.sqrt(2.2), 81)**2
states = [solve_junction(v, np.zeros_like(x)) for v in biases]
cap_width = np.array([eps / s[3] for s in states])
probe = np.argmin(np.abs(x - 150 * nm))
edges = np.array([x[probe] + eps * s[2][probe] / (q * donors) for s in states])


def gaussian(position, mean, sd):
    return np.exp(-0.5 * ((position - mean) / sd)**2)


def leakage(inverse_tau, solved, enhancement=None):
    currents = []
    for n, p, field, _ in solved:
        rate = inverse_tau * (ni**2 - n * p) / (n + p + 2 * ni)
        if enhancement is not None:
            rate = rate * (1 + enhancement(field))
        currents.append(q * step * np.sum(rate))
    return np.array(currents)


band = np.where(x > 0, gaussian(x, centre, spread) / tau_min, 0)
full_rate = ni * band / 2
current = leakage(band, states)

# Kernel law
debye = np.sqrt(eps * vt / (q * donors))
lam = debye * np.sqrt(2 * (np.log(donors / (2 * ni)) - 1))
blur = np.pi / np.sqrt(3) * debye**2 / lam
field_lam = q * donors * lam / eps


def activation(u):
    return 1 / (1 + donors / (2 * ni) * np.exp(-1 - u**2 / (2 * debye**2)))


def kernel(u):
    g = activation(u)
    return np.where(u > 0, g * (1 - g) * u / debye**2, 0)


u = np.linspace(0, 700 * nm, 14001)
du = u[1] - u[0]
k_area = np.sum(kernel(u)) * du
k_mean = np.sum(u * kernel(u)) * du / k_area
k_sd = np.sqrt(np.sum((u - k_mean)**2 * kernel(u)) * du / k_area)
assert abs(k_area - 1) < 1e-4
assert abs(k_mean / lam - 1) < 0.01
assert abs(k_sd / blur - 1) < 0.04

# Electron tail from the numerical Poisson solution at one bias
middle = 40
tail_index = np.argmin(np.abs(x - (edges[middle] - lam)))
tail_u = edges[middle] - x[tail_index]
tail_formula = donors * np.exp(-1 - tail_u**2 / (2 * debye**2))
tail_ratio = states[middle][0][tail_index] / tail_formula
assert abs(tail_ratio - 1) < 0.02


def derivative_profile(width, j):
    grid = np.linspace(width[0], width[-1], 3001)
    return grid, CubicSpline(width, j)(grid, 1) / q


def moments(grid, profile):
    d = grid[1] - grid[0]
    area = np.sum(profile) * d
    mean = np.sum(grid * profile) * d / area
    return area, mean, np.sqrt(np.sum((grid - mean)**2 * profile) * d / area)


def kernel_error(inverse_tau):
    grid, measured = derivative_profile(edges, leakage(inverse_tau, states))
    g0 = ni * inverse_tau / 2
    expected = np.array([np.sum(g0 * kernel(w - x)) * step for w in grid[::20]])
    return np.max(np.abs(measured[::20] - expected)) / np.max(expected)


double_band = (gaussian(x, 230 * nm, 8 * nm)
               + 0.6 * gaussian(x, 290 * nm, 8 * nm)) / tau_min
error_single, error_double = kernel_error(band), kernel_error(double_band)
assert error_single < 0.01 and error_double < 0.01

edge_grid, apparent = derivative_profile(edges, current)
area, mean, sd = moments(edge_grid, apparent)
true_area = np.sum(full_rate) * step
recovered_sd = np.sqrt(sd**2 - blur**2)
assert abs(area / true_area - 1) < 0.01
assert abs(mean - lam - centre) < 1.5 * nm
assert abs(recovered_sd - spread) < 1.0 * nm
cap_grid, cap_apparent = derivative_profile(cap_width, current)
cap_area, cap_mean, cap_sd = moments(cap_grid, cap_apparent)

# Bias derivative and measured capacitance against the edge derivative
slope_v = CubicSpline(biases, current)(biases, 1)
bias_route = donors * cap_width / eps * slope_v
edge_route = CubicSpline(edges, current)(edges, 1) / q
route_error = np.max(np.abs(bias_route - edge_route)) / np.max(edge_route)
assert route_error < 0.01

# Finite-step loss and noise
peak_index = np.argmax(apparent)
peak_edge, peak_rate = edge_grid[peak_index], apparent[peak_index]
h = 10 * nm
j_spline = CubicSpline(edges, current)
difference = (j_spline(peak_edge + h) - j_spline(peak_edge - h)) / (2 * h * q)
loss = 1 - difference / peak_rate
loss_formula = h**2 / (6 * sd**2)
assert abs(loss / loss_formula - 1) < 0.25
sigma_j = 1e-3 * current[-1]
noise = np.random.default_rng(7).normal(0, sigma_j, (20000, 2))
noise_measured = np.std((noise[:, 1] - noise[:, 0]) / (2 * h * q))
noise_formula = sigma_j / (np.sqrt(2) * q * h)
assert abs(noise_measured / noise_formula - 1) < 0.03

# Trap-assisted tunnelling: thermal emission followed by WKB tunnelling
tunnel_mass = 0.25 * const.m_e
trap_depth = gap / 2
root = np.linspace(0, 1, 4001)
field_table = np.geomspace(1e3, 5e5, 100)
gamma_table = []
for field in field_table:
    wkb = 4 / 3 * np.sqrt(2 * tunnel_mass * (trap_depth * q)**3)
    wkb /= q * const.hbar * field * 100
    integrand = 2 * root * np.exp(trap_depth / vt * root**2 - wkb * root**3)
    gamma_table.append(trap_depth / vt * np.trapezoid(integrand, root)
                       if hasattr(np, "trapezoid") else
                       trap_depth / vt * np.trapz(integrand, root))
gamma_table = np.array(gamma_table)


def tunnelling_gain(field):
    return np.interp(field, field_table, gamma_table)


enhanced_current = leakage(band, states, tunnelling_gain)
enh_grid, enhanced = derivative_profile(edges, enhanced_current)
enh_peak = np.argmax(enhanced)

# Charge of the centres, donor-like and with steady-state SRH occupancy
capture_section, thermal_speed = 1e-15, 1e7
trap_density = band / (capture_section * thermal_speed)
trap_states = [solve_junction(v, trap_density) for v in biases]
trap_width = np.array([eps / s[3] for s in trap_states])
trap_grid, trap_profile = derivative_profile(trap_width, leakage(band, trap_states))
trap_area, trap_mean, trap_sd = moments(trap_grid, trap_profile)

# Other neglected effects, with rough silicon coefficients
hole_diffusivity, bulk_tau = 12.0, 1e-5
diffusion = q * ni**2 / donors * np.sqrt(hole_diffusivity / bulk_tau)
last_field = states[-1][2]
impact = np.sum(7e5 * np.exp(-1.2e6 / np.maximum(last_field, 1e3))) * step
max_field = np.max(last_field)
btb_exponent = 4 * np.sqrt(2 * 0.2 * const.m_e) * (gap * q)**1.5
btb_exponent /= 3 * q * const.hbar * max_field * 100
valence_states = 2.5e19
degeneracy_shift = vt * acceptors / (2**1.5 * valence_states)


def relative_ni(t):
    return t**1.5 * np.exp(-gap * q / (2 * const.k * t))


drift = relative_ni(temperature + 1) / relative_ni(temperature) - 1

print(f"Temperature: {temperature:.0f} K; thermal voltage: {vt*1e3:.2f} mV")
print(f"Donor, acceptor density: {donors:.1e}, {acceptors:.1e} cm^-3")
print(f"Intrinsic density: {ni:.1e} cm^-3; gap: {gap:.2f} eV")
print(f"Relative permittivity: {eps*100/const.epsilon_0:.1f}")
print(f"Input band centre, sd: {centre/nm:.1f}, {spread/nm:.1f} nm")
print(f"Minimum lifetime: {tau_min*1e9:.0f} ns")
print(f"Input peak rate: {np.max(full_rate):.3e} cm^-3 s^-1")
print(f"Bias range: {biases[0]:.2f} to {biases[-1]:.2f} V")
print(f"Edge range: {edges[0]/nm:.1f} to {edges[-1]/nm:.1f} nm")
print(f"Debye length L: {debye/nm:.2f} nm")
print(f"Activation distance lambda: {lam/nm:.2f} nm")
print(f"Field at activation: {field_lam/1e6:.4f} MV/cm")
print(f"Kernel sd, formula: {blur/nm:.2f} nm")
print(f"Kernel mean, sd, numerical: {k_mean/nm:.2f}, {k_sd/nm:.2f} nm")
print(f"Electron tail, Poisson/formula: {tail_ratio:.5f}")
print(f"Kernel-law error, one peak: {100*error_single:.3f} % of peak")
print(f"Kernel-law error, two peaks: {100*error_double:.3f} % of peak")
print(f"Derivative mean, sd versus edge: {mean/nm:.2f}, {sd/nm:.2f} nm")
print(f"Derivative peak: {peak_rate:.3e} cm^-3 s^-1")
print(f"Recovered centre from edge: {(mean-lam)/nm:.2f} nm")
print(f"Recovered sd from edge: {recovered_sd/nm:.2f} nm")
print(f"Input areal rate: {true_area:.4e} cm^-2 s^-1")
print(f"Recovered areal rate: {area:.4e} cm^-2 s^-1")
print(f"Centre error without lambda shift: {(mean-centre)/nm:.1f} nm")
print(f"Recovered centre from eps/C: {(cap_mean-lam)/nm:.2f} nm")
print(f"Recovered sd from eps/C: {np.sqrt(cap_sd**2-blur**2)/nm:.2f} nm")
print(f"Mean edge minus mean eps/C: {(mean-cap_mean)/nm:.2f} nm")
print(f"Bias-route error: {100*route_error:.3f} % of peak")
print("Samples: bias V; edge nm; eps/C nm; J nA/cm2; dJ/dW/q cm^-3 s^-1")
for target in (400, 425, 450, 475, 500):
    i = np.argmin(np.abs(edges - target * nm))
    print(f"  {biases[i]:.3f}; {edges[i]/nm:.1f}; {cap_width[i]/nm:.1f}; "
          f"{current[i]*1e9:.3f}; {edge_route[i]:.3e}")
print(f"Final leakage: {current[-1]*1e9:.3f} nA/cm2")
print(f"Difference step h: {h/nm:.0f} nm")
print(f"Peak loss, computed/formula: {100*loss:.2f} / {100*loss_formula:.2f} %")
print(f"Current noise: {100*sigma_j/current[-1]:.2f} % of final leakage")
print(f"Rate noise, sampled/formula: {100*noise_measured/peak_rate:.3f} / "
      f"{100*noise_formula/peak_rate:.3f} % of peak")
print(f"Tunnelling gain at activation field: {100*tunnelling_gain(field_lam):.1f} %")
print(f"Tunnelling change in peak: {100*(enhanced[enh_peak]/peak_rate-1):.1f} %")
print(f"Tunnelling peak shift: {(enh_grid[enh_peak]-peak_edge)/nm:.2f} nm")
print(f"Tunnelling change in final J: {100*(enhanced_current[-1]/current[-1]-1):.1f} %")
print(f"End slope/peak, without tunnelling: {100*apparent[-1]/peak_rate:.4f} %")
print(f"End slope/peak, with tunnelling: {100*enhanced[-1]/enhanced[enh_peak]:.2f} %")
print(f"Peak trap density: {np.max(trap_density):.2e} cm^-3")
print(f"Trap-charge centre shift, eps/C with frozen traps: {(trap_mean-cap_mean)/nm:.2f} nm")
print(f"Trap-charge area change: {100*(trap_area/cap_area-1):.2f} %")
print(f"Diffusion/final leakage: {diffusion/current[-1]:.2e}")
print(f"Maximum field: {max_field/1e6:.4f} MV/cm")
print(f"Impact-ionization integral: {impact:.2e}")
print(f"Band-to-band tunnelling exponent: {btb_exponent:.0f}")
print(f"Acceptor degeneracy shift: {degeneracy_shift*1e3:.2f} mV")
print(f"Leakage drift from ni at fixed gap: {100*drift:.2f} % per K")
print("checks complete")
```

Output:

```
Temperature: 300 K; thermal voltage: 25.85 mV
Donor, acceptor density: 1.0e+16, 1.0e+19 cm^-3
Intrinsic density: 1.0e+10 cm^-3; gap: 1.12 eV
Relative permittivity: 11.7
Input band centre, sd: 250.0, 20.0 nm
Minimum lifetime: 100 ns
Input peak rate: 5.000e+16 cm^-3 s^-1
Bias range: 0.20 to 2.20 V
Edge range: 359.8 to 624.7 nm
Debye length L: 40.88 nm
Activation distance lambda: 201.31 nm
Field at activation: 0.0311 MV/cm
Kernel sd, formula: 15.06 nm
Kernel mean, sd, numerical: 200.73, 15.30 nm
Electron tail, Poisson/formula: 1.00001
Kernel-law error, one peak: 0.002 % of peak
Kernel-law error, two peaks: 0.010 % of peak
Derivative mean, sd versus edge: 450.80, 25.04 nm
Derivative peak: 4.054e+16 cm^-3 s^-1
Recovered centre from edge: 249.49 nm
Recovered sd from edge: 20.00 nm
Input areal rate: 2.5066e+11 cm^-2 s^-1
Recovered areal rate: 2.5049e+11 cm^-2 s^-1
Centre error without lambda shift: 200.8 nm
Recovered centre from eps/C: 244.93 nm
Recovered sd from eps/C: 20.57 nm
Mean edge minus mean eps/C: 4.56 nm
Bias-route error: 0.003 % of peak
Samples: bias V; edge nm; eps/C nm; J nA/cm2; dJ/dW/q cm^-3 s^-1
  0.428; 399.4; 393.8; 0.916; 4.803e+15
  0.594; 425.7; 420.7; 6.281; 2.351e+16
  0.765; 451.2; 446.6; 20.187; 4.054e+16
  0.932; 474.7; 470.5; 33.421; 2.555e+16
  1.115; 499.2; 495.5; 39.132; 5.931e+15
Final leakage: 40.161 nA/cm2
Difference step h: 10 nm
Peak loss, computed/formula: 2.75 / 2.66 %
Current noise: 0.10 % of final leakage
Rate noise, sampled/formula: 0.434 / 0.437 % of peak
Tunnelling gain at activation field: 42.7 %
Tunnelling change in peak: 48.5 %
Tunnelling peak shift: 0.97 nm
Tunnelling change in final J: 75.3 %
End slope/peak, without tunnelling: 0.0000 %
End slope/peak, with tunnelling: 8.25 %
Peak trap density: 1.00e+15 cm^-3
Trap-charge centre shift, eps/C with frozen traps: 0.01 nm
Trap-charge area change: 0.00 %
Diffusion/final leakage: 4.37e-05
Maximum field: 0.1703 MV/cm
Impact-ionization integral: 1.08e-04
Band-to-band tunnelling exponent: 213
Acceptor degeneracy shift: 3.66 mV
Leakage drift from ni at fixed gap: 8.00 % per K
checks complete
```
